# Why equal-sized cations and anions can have different hydration energies: test program

```python
# RESULT UNDER TEST
# A solute of charge q in a solvent whose potential phi at the solute centre is
# Gaussian while the solute is neutral (mean phi0, variance sigma^2) has
#     G(q) = q*phi0 - q^2*sigma^2/(2kT),   G(+q) - G(-q) = 2*q*phi0.
# For a cavity of radius a in a medium of permittivity eps, with a first layer of
# thickness t that carries a mean radial polarization P0 (outward positive):
#     phi0 = -P0*t/epsilon_0,  sigma^2 = kT*(1-1/eps)/(4*pi*epsilon_0*a).
# Units inside: charge in e, length in nm, potential in V, energy in eV.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import logsumexp

# ---------- inputs: rough, round values for a water-like model medium ----------
# The size and the sign of P0 are assumed; the sign decides which ion is favoured.
temperature = 298.15          # K
eps = 78.0                    # static relative permittivity
radius = 0.20                 # nm, cavity radius
layer = 0.28                  # nm, thickness of the oriented layer
P0_uC_cm2 = -1.25             # mean radial polarization, negative = inward
density = 33.4                # molecules per nm^3
dipole_debye = 2.4            # dipole moment of one molecule
eps_electronic = 1.8          # high-frequency permittivity

kT = const.k * temperature / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9       # V nm per e
P0_field = P0_uC_cm2 * 1e-2 / const.epsilon_0 * 1e-9          # P0/epsilon_0, V/nm
to_kJ = const.e * const.N_A / 1000

# ---------- closed forms ----------
phi0 = -P0_field * layer
variance = kT * coulomb * (1 - 1 / eps) / radius
sigma = np.sqrt(variance)
stiffness = variance / kT                                     # V per e


def gaussian_energy(q):
    return q * phi0 - 0.5 * q**2 * stiffness


# ---------- test 1: Boltzmann quadrature over shell polarizations ----------
# In each thin shell the radial polarization is m/(4 pi r^2), m in units of e.
layer_edges = np.linspace(radius, radius + layer, 21)
outer_inverse = np.linspace(1 / (radius + layer), 0.0, 41)
inverse_width = np.concatenate([-np.diff(1 / layer_edges), -np.diff(outer_inverse)])
biased_width = np.concatenate([np.diff(layer_edges), np.zeros(40)])
m = np.linspace(-9.0, 9.0, 3001)[:, None]


def shell_statistics(q, bias_field):
    """log partition function, mean and variance of the solvent potential."""
    field_energy = coulomb * inverse_width * ((q - m)**2 - q**2) / 2
    medium_energy = coulomb * inverse_width * m**2 / (2 * (eps - 1))
    orienting_energy = -bias_field * biased_width * m
    exponent = -(field_energy + medium_energy + orienting_energy) / kT
    log_z = logsumexp(exponent, axis=0)
    weight = np.exp(exponent - log_z)
    mean_m = np.sum(weight * m, axis=0)
    var_m = np.sum(weight * (m - mean_m)**2, axis=0)
    mean_phi = -coulomb * np.sum(inverse_width * mean_m)
    var_phi = coulomb**2 * np.sum(inverse_width**2 * var_m)
    return np.sum(log_z), mean_phi, var_phi


bias_linear = P0_field * eps / (eps - 1)     # field that holds P0 in a neutral shell
neutral = shell_statistics(0.0, bias_linear)
cation = shell_statistics(1.0, bias_linear)
anion = shell_statistics(-1.0, bias_linear)
G_cation_sum = -kT * (cation[0] - neutral[0])
G_anion_sum = -kT * (anion[0] - neutral[0])
assert abs(neutral[1] - phi0) < 1e-8
assert abs(neutral[2] / variance - 1) < 1e-8
assert abs(G_cation_sum - gaussian_energy(1.0)) < 1e-8
assert abs(G_anion_sum - gaussian_energy(-1.0)) < 1e-8
assert abs(cation[1] - (phi0 - stiffness)) < 1e-8
assert abs(anion[1] - (phi0 + stiffness)) < 1e-8
q_top = phi0 / stiffness
assert abs(shell_statistics(q_top, bias_linear)[1]) < 1e-8
# control: without the orienting bias the two ions become equivalent
control_gap = -kT * (shell_statistics(1.0, 0.0)[0] - shell_statistics(-1.0, 0.0)[0])
assert abs(control_gap) < 1e-8

# ---------- test 2: many non-Gaussian molecules with off-centre charges ----------
# Reduced units, kT = 1, solute charge +-1. Each molecule has its negative charge
# at distance 1 from the solute and its positive charge 0.35 away from that.
cosine, cos_weight = np.polynomial.legendre.leggauss(80)


def molecular_solvent(number, total_bias):
    """mean potential, third cumulant, exact G(+1)-G(-1) for independent molecules."""
    strength = 3.0 / np.sqrt(number)
    potential = strength * (1 / np.sqrt(1 + 0.35**2 + 0.7 * cosine) - 1)
    prob = cos_weight * np.exp(-total_bias / np.sqrt(number) * cosine)
    prob = prob / prob.sum()
    mean = np.sum(prob * potential)
    third = np.sum(prob * (potential - mean)**3)
    g_plus = -number * np.log(np.sum(prob * np.exp(-potential)))
    g_minus = -number * np.log(np.sum(prob * np.exp(potential)))
    return number * mean, number * third, g_plus - g_minus


molecule_rows = []
for number in (100, 1600, 6400):
    mean, third, gap = molecular_solvent(number, 1.0)
    remainder = gap - 2 * mean
    assert abs(remainder / (third / 3) - 1) < 0.03
    molecule_rows.append((number, mean, gap, remainder))
# the non-Gaussian remainder must fall as one over the square root of the number
assert abs(molecule_rows[1][3] / molecule_rows[2][3] - 2) < 0.1
iso_mean, iso_third, iso_gap = molecular_solvent(100, 0.0)
assert abs(iso_mean) < 1e-10
assert abs(iso_gap) > 1e-4 and abs(iso_gap / (iso_third / 3) - 1) < 0.03

# ---------- test 3 and sizing: orientational saturation ----------
debye = 1e-21 / const.c                                       # C m
P_sat = density * 1e27 * dipole_debye * debye                 # C/m^2
sat_field = P_sat / const.epsilon_0 * 1e-9                    # V/nm
scale_field = sat_field / (3 * (eps - 1))                     # V/nm


def langevin(x):
    x = np.asarray(x, dtype=float)
    small = np.abs(x) < 1e-2
    safe = np.where(small, 1.0, x)
    return np.where(small, x / 3 - x**3 / 45, 1 / np.tanh(safe) - 1 / safe)


x_neutral = brentq(lambda x: float(langevin(x)) - P0_field / sat_field, -5, 5,
                   xtol=1e-14)
bias_saturable = scale_field * x_neutral + P0_field


def polarization_field(displacement, bias):
    """P/epsilon_0 from Gauss's law and the Langevin response, by bisection."""
    high = (np.abs(displacement) + abs(bias)) / scale_field + 1.0
    low = -high
    for _ in range(90):
        middle = 0.5 * (low + high)
        excess = (scale_field * middle - bias + sat_field * langevin(middle)
                  - displacement)
        high = np.where(excess > 0, middle, high)
        low = np.where(excess > 0, low, middle)
    return sat_field * langevin(0.5 * (low + high))


def saturable_energy(q, nodes):
    """charging energy: integral of the solvent potential over the growing charge."""
    x, w = np.polynomial.legendre.leggauss(nodes)
    unit, w = (x + 1) / 2, w / 2
    charge = (q * unit)[:, None]
    r = (radius + layer * unit)[None, :]
    inner = polarization_field(coulomb * charge / r**2, bias_saturable) @ (w * layer)
    s_max = 1 / (radius + layer)
    s = (s_max * unit)[None, :]
    outer = (polarization_field(coulomb * charge * s**2, 0.0) / s**2) @ (w * s_max)
    return -q * np.sum(w * (inner + outer))


tiny = 0.01
tiny_plus, tiny_minus = saturable_energy(tiny, 40), saturable_energy(-tiny, 40)
assert abs((tiny_plus - tiny_minus) / (2 * tiny * phi0) - 1) < 2e-3
assert abs((tiny_plus + tiny_minus) / (-tiny**2 * stiffness) - 1) < 2e-3
sat_cation, sat_anion = saturable_energy(1.0, 80), saturable_energy(-1.0, 80)
mesh_shift = max(abs(sat_cation - saturable_energy(1.0, 40)),
                 abs(sat_anion - saturable_energy(-1.0, 40)))
assert mesh_shift < 2e-3
gap_gauss = gaussian_energy(1.0) - gaussian_energy(-1.0)
gap_sat = sat_cation - sat_anion
assert abs(gap_sat / gap_gauss - 1) < 0.1     # the linear term still carries the gap

# ---------- other neglected effects ----------
closer = 0.01                                                 # nm
closer_gain = 0.5 * coulomb * (1 - 1 / eps) * (1 / (radius - closer) - 1 / radius)
electron_share = (1 - 1 / eps_electronic) / (1 - 1 / eps)

# ---------- printed numbers ----------
print(f"temperature: {temperature:.2f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"relative permittivity: {eps:.0f}")
print(f"cavity radius: {radius:.2f} nm")
print(f"oriented layer thickness: {layer:.2f} nm")
print(f"mean radial polarization of layer: {P0_uC_cm2:.2f} uC/cm2")
print(f"e/(4 pi epsilon_0): {coulomb:.5f} V nm")
print(f"neutral-cavity potential phi0: {phi0:.4f} V")
print(f"  same, from shell quadrature: {neutral[1]:.4f} V")
print(f"standard deviation sigma: {sigma:.4f} V")
print(f"  same, from shell quadrature: {np.sqrt(neutral[2]):.4f} V")
print(f"sigma^2/kT (potential shift per e): {stiffness:.4f} V")
print(f"linear term for charge +e: {phi0:+.4f} eV")
print(f"quadratic term for either ion: {-stiffness / 2:.4f} eV")
for name, q, summed in (("cation", 1.0, G_cation_sum), ("anion", -1.0, G_anion_sum)):
    g = gaussian_energy(q)
    print(f"G {name}, formula: {g:.4f} eV = {g * to_kJ:.1f} kJ/mol")
    print(f"G {name}, shell quadrature: {summed:.4f} eV")
print(f"G cation - G anion: {gap_gauss:.4f} eV = {gap_gauss * to_kJ:.1f} kJ/mol")
print(f"G cation + G anion: {-stiffness:.4f} eV")
print(f"same difference without orientation bias: {abs(control_gap):.4f} eV")
print(f"mean potential at cation: {cation[1]:.4f} V")
print(f"mean potential at anion: {anion[1]:.4f} V")
print(f"charge at top of parabola: {q_top:.4f} e")
print(f"shift of mean at full charge: {stiffness / sigma:.1f} sigma")
print("molecules with off-centre charges (energies in kT, potential in kT/e):")
for number, mean, gap, remainder in molecule_rows:
    print(f"  N={number}: phi0 {mean:.5f}, gap {gap:.5f}, gap-2*phi0 {remainder:.6f}")
print(f"  N=100, isotropic: |phi0| {abs(iso_mean):.5f} kT/e, gap {iso_gap:.6f} kT")
print(f"  N=100, isotropic: third-cumulant estimate {iso_third / 3:.6f} kT")
print(f"molecular density: {density:.1f} per nm3")
print(f"molecular dipole: {dipole_debye:.1f} D")
print(f"saturation polarization: {P_sat * 100:.1f} uC/cm2")
print(f"layer polarization / saturation: {abs(P0_field) / sat_field:.3f}")
print(f"G cation with saturation: {sat_cation:.3f} eV")
print(f"G anion with saturation: {sat_anion:.3f} eV")
print(f"difference with saturation: {gap_sat:.3f} eV")
print(f"largest shift on doubling the mesh: {mesh_shift:.1e} eV")
print(f"assumed closer approach to anion: {closer:.2f} nm")
print(f"extra anion stabilization from it, upper estimate: {closer_gain:.3f} eV")
print(f"high-frequency permittivity: {eps_electronic:.1f}")
print(f"quadratic response with nuclei fixed / full response: {electron_share:.2f}")
print("finished without a failed check")
```

Output:

```
temperature: 298.15 K
thermal energy kT: 0.02569 eV
relative permittivity: 78
cavity radius: 0.20 nm
oriented layer thickness: 0.28 nm
mean radial polarization of layer: -1.25 uC/cm2
e/(4 pi epsilon_0): 1.43996 V nm
neutral-cavity potential phi0: 0.3953 V
  same, from shell quadrature: 0.3953 V
standard deviation sigma: 0.4273 V
  same, from shell quadrature: 0.4273 V
sigma^2/kT (potential shift per e): 7.1075 V
linear term for charge +e: +0.3953 eV
quadratic term for either ion: -3.5538 eV
G cation, formula: -3.1585 eV = -304.7 kJ/mol
G cation, shell quadrature: -3.1585 eV
G anion, formula: -3.9491 eV = -381.0 kJ/mol
G anion, shell quadrature: -3.9491 eV
G cation - G anion: 0.7906 eV = 76.3 kJ/mol
G cation + G anion: -7.1075 eV
same difference without orientation bias: 0.0000 eV
mean potential at cation: -6.7122 V
mean potential at anion: 7.5028 V
charge at top of parabola: 0.0556 e
shift of mean at full charge: 16.6 sigma
molecules with off-centre charges (energies in kT, potential in kT/e):
  N=100: phi0 0.35223, gap 0.71057, gap-2*phi0 0.006120
  N=1600: phi0 0.35060, gap 0.70280, gap-2*phi0 0.001604
  N=6400: phi0 0.35030, gap 0.70141, gap-2*phi0 0.000807
  N=100, isotropic: |phi0| 0.00000 kT/e, gap 0.006498 kT
  N=100, isotropic: third-cumulant estimate 0.006503 kT
molecular density: 33.4 per nm3
molecular dipole: 2.4 D
saturation polarization: 26.7 uC/cm2
layer polarization / saturation: 0.047
G cation with saturation: -3.150 eV
G anion with saturation: -3.932 eV
difference with saturation: 0.782 eV
largest shift on doubling the mesh: 1.4e-12 eV
assumed closer approach to anion: 0.01 nm
extra anion stabilization from it, upper estimate: 0.187 eV
high-frequency permittivity: 1.8
quadratic response with nuclei fixed / full response: 0.45
finished without a failed check
```
